# Half-Dissociation Temperature of Iron–Boron Pairs in Silicon

## The problem

Iron dissolved in silicon sits on interstitial sites. In boron-doped material a positive iron ion is attracted to a negative boron acceptor, and the two form a pair. Heating breaks the pairs and frees the iron to diffuse, which it must do before it can be gettered at an extended defect or another sink.

A silicon crystal contains $B=10^{16}$ boron atoms per cm³ and much less iron. An iron ion next to a boron atom has an energy lower by $E=0.65$ eV than one far away. Each boron atom offers $z=4$ such nearest sites.

1. At what temperature is half of the iron unpaired in thermal equilibrium, if vibrations are ignored?
2. How gradual is the change from paired to unpaired iron?
3. How far do the neglected effects move the answer, and does equilibrium arrive in a reasonable time?

Throughout, $E$ is positive, $k$ is Boltzmann's constant and densities are per cm³. The basic model assumes that all free iron is singly positive and all boron singly negative, that the four sites of one boron atom are not shared with another, and that sites further away have no binding. Free and paired iron have equal electronic degeneracies. "Ignoring vibrations" means that their vibrational factors are also taken as equal.

## Hints

**Hint 1.** An unpaired iron atom has many places to go. Count the tetrahedral interstitial sites in a cubic cell of the diamond lattice.

**Hint 2.** Since iron is dilute, follow a single iron atom. Its probability of being paired is proportional to the number of bound sites times their Boltzmann factor.

**Hint 3.** For the width, write the unpaired fraction as a function of $E/kT-\ln R$, where $R$ is the number of free sites per bound site.

**Hint 4.** To judge the result, compare the Fermi level with the donor level of interstitial iron. Is all free iron really positive?

## Solution

### Counting the sites

In units of the lattice parameter $a$, the silicon atoms lie on two face-centred cubic lattices, displaced by $(0,0,0)$ and $(\tfrac14,\tfrac14,\tfrac14)$. The tetrahedral interstitial sites lie on two more, displaced by $(\tfrac12,\tfrac12,\tfrac12)$ and $(\tfrac34,\tfrac34,\tfrac34)$. Each face-centred lattice has four points per cubic cell, so there are eight interstitial sites per cell, as many as there are atoms:

$$N=\frac{8}{a^3}=\frac{8}{(5.431\times10^{-8}\ \mathrm{cm})^3}=4.994\times10^{22}\ \mathrm{cm^{-3}}.$$

Put a boron atom at the origin. Its nearest interstitial sites are $(-\tfrac14,-\tfrac14,-\tfrac14)$, $(-\tfrac14,\tfrac14,\tfrac14)$, $(\tfrac14,-\tfrac14,\tfrac14)$ and $(\tfrac14,\tfrac14,-\tfrac14)$, at distance $r_1=\sqrt3\,a/4=0.235$ nm. This is the origin of $z=4$. The next shell has six sites, $(\pm\tfrac12,0,0)$ and its permutations, at $r_2=a/2=0.272$ nm.

### The half-dissociation temperature

Per unit volume there are $zB$ bound sites and $N-zB$ free ones. With the energy of a free site as zero, a bound site has energy $-E$ and Boltzmann factor $e^{E/kT}$. For one iron atom, therefore,

$$\frac{P_{\rm paired}}{P_{\rm free}}=\frac{zB\,e^{E/kT}}{N-zB}=\frac{e^{E/kT}}{R},\qquad R=\frac{N-zB}{zB}.$$

At half dissociation the two probabilities are equal, so $e^{E/kT}=R$. Taking the logarithm gives $E/kT=\ln R$, and hence

$$T_{1/2}=\frac{E}{k\ln R}=\frac{E}{k\ln[(N-zB)/(zB)]}.$$

The numbers are

$$zB=4\times10^{16}\ \mathrm{cm^{-3}},\qquad R=1.2485\times10^6,\qquad \ln R=14.0374,$$

$$\frac Ek=\frac{0.65\ \mathrm{eV}}{8.61733\times10^{-5}\ \mathrm{eV/K}}=7542.9\ \mathrm K,\qquad T_{1/2}=\frac{7542.9\ \mathrm K}{14.0374}=537.3\ \mathrm K.$$

The basic model thus gives about 537 K, or 264 °C. Neutral iron, which it leaves out, lowers this by roughly 10 to 40 K, as the first variation and the section on real wafers show. The measured pairing constant points to a lower value still, as that section also explains.

At this temperature $kT=0.0463$ eV, about one fourteenth of the binding energy. Pairs dissociate at so small a $kT$ because there are more than a million free sites for every bound one. The energy favours the pair and the number of sites favours separation; $T_{1/2}$ is where the two balance.

The formula can be tested on a system small enough for every site to be summed explicitly. In a periodic supercell with 1728 interstitial sites and one boron atom, $R=1724/4=431$. A direct sum over all sites gives half dissociation at 1243.456 K, and the formula gives the same value. The temperature is high because so small a cell represents very dense boron.

### The width of the change

The unpaired fraction is

$$u=\frac{P_{\rm free}}{P_{\rm free}+P_{\rm paired}}=\frac{1}{1+e^{y}},\qquad y=\frac{E}{kT}-\ln R.$$

By the chain rule,

$$\frac{du}{dT}=\frac{du}{dy}\frac{dy}{dT}=\left[-\frac{e^y}{(1+e^y)^2}\right]\left[-\frac{E}{kT^2}\right].$$

At half dissociation $y=0$, the first bracket is $-\tfrac14$, and

$$\left.\frac{du}{dT}\right|_{1/2}=\frac{E}{4kT_{1/2}^2}=\frac{7542.9}{4(537.3)^2}\ \mathrm{K^{-1}}=0.0065\ \mathrm{K^{-1}}.$$

Ten kelvin therefore change the unpaired fraction by about 6.5 percentage points. For $u=0.1$ one needs $e^y=9$, and for $u=0.9$ one needs $e^y=1/9$. Thus

$$T_{10\%}=\frac{E}{k(\ln R+\ln9)}=465\ \mathrm K,\qquad T_{90\%}=\frac{E}{k(\ln R-\ln9)}=637\ \mathrm K.$$

In the basic model the change is spread over more than 170 K, so $T_{1/2}$ marks a point within a broad crossover and not a threshold. With neutral iron as in the first variation ($g=1$), the two temperatures become about 456 and 569 K, and the width shrinks to about 110 K.

### Dependence on boron density and binding energy

At fixed $R$, $T_{1/2}$ is proportional to $E$. Binding energies of 0.64 and 0.66 eV give 529 and 546 K, so an error of 0.01 eV in $E$ moves the result by about 8 K.

The boron density enters through a logarithm. With $E$ and $z$ held fixed, $T_{1/2}$ is 462 K for $10^{15}$ cm⁻³ and 643 K for $10^{17}$ cm⁻³. More boron means fewer free sites per bound site, so a higher temperature is needed to separate the pairs.

### Smaller effects left out

The estimates below use rough typical silicon parameters. Each changes one assumption and keeps the others, so the shifts should not simply be added.

**Second-shell pairs.** Suppose that iron in the second shell also counts as paired. Treat the difference in binding between the shells as that of point charges in a medium of relative permittivity 11.7:

$$\delta=\frac{e^2}{4\pi\varepsilon}\left(\frac1{r_1}-\frac1{r_2}\right)=0.070\ \mathrm{eV}.$$

The total weight of bound sites per boron atom is then $4e^{E/kT}+6e^{(E-\delta)/kT}$. This replaces $z$ by $z_{\rm eff}=4+6e^{-\delta/kT}$, while $N-10B$ sites remain free. Solving $z_{\rm eff}B\,e^{E/kT}=N-10B$ gives 549 K, a rise of about 11 K. A continuum permittivity is crude at such short distances, so this is an indication of size.

**Screening.** Mobile holes screen the attraction over a length $\lambda=\sqrt{\varepsilon kT/(e^2B)}=55$ nm. Since $r_1\ll\lambda$,

$$\frac{e^{-r_1/\lambda}}{r_1}\simeq\frac1{r_1}-\frac1\lambda.$$

The binding energy falls by $e^2/(4\pi\varepsilon\lambda)=2.2$ meV, and $T_{1/2}$ falls by about 2 K.

**Vibrations.** A classical oscillator of angular frequency $\omega$ has partition function $kT/\hbar\omega$. Three modes multiply the weight of the pair by $(\omega_{\rm free}/\omega_{\rm pair})^3$. As an illustration, let the pair modes be 10% stiffer, in the sense that their frequencies are 10% higher. The factor is $1.1^{-3}=0.751$, and the half condition becomes $0.751\,e^{E/kT}=R$, so that

$$T_{1/2}=\frac{7542.9\ \mathrm K}{14.0374-\ln0.7513}=527\ \mathrm K.$$

Stiffer modes favour free iron and softer modes favour the pair. The 10% is a chosen value, so the shift of $-11$ K shows a sensitivity and is not a prediction for silicon.

### Does equilibrium arrive?

Let $c(r)$ be the density of positive iron around a boron atom. The Coulomb energy is $U=-kT\,R_c/r$, with $R_c=e^2/(4\pi\varepsilon kT)$. In a steady state the total inward flow $J$ is the same through every sphere. Diffusion and drift together give

$$J=4\pi r^2D\left(\frac{dc}{dr}+\frac{c}{kT}\frac{dU}{dr}\right)=4\pi r^2D\,e^{-U/kT}\frac{d}{dr}\left(c\,e^{U/kT}\right).$$

Divide by $4\pi r^2D\,e^{-U/kT}$ and integrate from $r_1$, where iron is captured and $c=0$, to infinity, where $c=c_\infty$ and $U=0$:

$$c_\infty=\frac{J}{4\pi D}\int_{r_1}^{\infty}\frac{e^{-R_c/r}}{r^2}\,dr=\frac{J}{4\pi D}\,\frac{1-e^{-R_c/r_1}}{R_c}.$$

The integral follows from $d(e^{-R_c/r})/dr=R_ce^{-R_c/r}/r^2$. Hence $J=4\pi D\rho\,c_\infty$, with capture radius $\rho=R_c/(1-e^{-R_c/r_1})$, and a free iron ion is captured at the rate $\kappa=4\pi D\rho B$.

With a rough diffusivity $D=10^{-3}\exp(-0.67\ \mathrm{eV}/kT)$ cm²/s, the values at 537 K are $D=5.2\times10^{-10}$ cm²/s and $\rho=2.66$ nm. The capture time is

$$\frac1\kappa=\frac{1}{4\pi(5.2\times10^{-10})(2.66\times10^{-7})(10^{16})}\ \mathrm s\simeq0.06\ \mathrm s.$$

If pairs break at the rate $\kappa_d$, then $du/dt=\kappa_d(1-u)-\kappa u$, and deviations from equilibrium decay at the rate $\kappa+\kappa_d$. In equilibrium at $u=\tfrac12$ the two rates are equal, so the relaxation time is $1/(2\kappa)\simeq0.03$ s. On the scale of a furnace step, pairing equilibrium is immediate.

At 300 K the same estimate gives a capture time of about 3000 s, or 50 minutes. The equilibrium state there is almost fully paired, but a sample cooled quickly keeps free iron for a while. A measurement at 300 K shows the unpaired fraction of the hot sample only if two conditions hold: the cooling was fast enough that few pairs formed on the way down, which from 537 K means well over 1000 K/s with these parameters, and the measurement follows well within the 50 minutes.

### The model beside real wafers

Of the shifts estimated from the model, the largest comes, for $g$ of 0.5 or more, from dropping the assumption that all free iron is positive. Near 537 K the Fermi level is close to the iron donor level, so much of the free iron is neutral. With rough parameters this lowers the result by about 20 to 40 K when the degeneracy ratio $g$ of neutral to positive iron lies between 0.5 and 2; a smaller $g$ gives a smaller shift, and at $g=0.25$ it is about 12 K, comparable in size with the second-shell and vibrational shifts. The donor level is held fixed here; if it moved with the conduction-band edge as the gap narrows from 300 K, the shift for $g=1$ would be nearer 45 K. All values here also refer to equilibrium in the dark.

A larger uncertainty lies in the prefactor. The model amounts to $[\mathrm{FeB}]/([\mathrm{Fe}^+][\mathrm B^-])=K_0e^{E/kT}$ with $K_0\simeq z/N=8\times10^{-23}$ cm³. The measured law usually quoted with $E=0.65$ eV has $K_0\approx10^{-23}$ cm³, about eight times smaller. Then $T_{1/2}=E/[k\ln(1/K_0B)]=7542.9\ \mathrm K/16.12=468$ K, or about 460 K with neutral iron at $g=1$, in keeping with the common practice of breaking pairs near 200 °C. The value 537 K belongs to pure site counting and should not be taken as the value for real silicon.

The equilibrium meant throughout is that between paired and free dissolved iron. At these temperatures the solubility of iron lies many orders of magnitude below $10^{12}$ cm⁻³; a density of $10^{15}$ cm⁻³ dissolves only at roughly 1300 K. The dissolved iron is therefore supersaturated, and the results hold only as long as it has not precipitated.

Half dissociation is not yet gettering. If boron and the pairs do not move, iron diffuses only while free, with effective diffusivity $uD$. One hour at 537 K with $u=\tfrac12$ gives

$$\sqrt{uDt}=\sqrt{0.5\,(5.2\times10^{-10})(3600)}\ \mathrm{cm}\simeq10\ \mathrm{\mu m},$$

which is small beside a wafer thickness of, roughly, 150 µm or more. Gettering to a distant surface layer needs a higher temperature or a much longer time, even though half of the iron is already free. Sinks a few micrometres away can be reached.

## Variation 1: some of the free iron is neutral

**Question.** Interstitial iron has a donor level about $E_D=0.38$ eV above the valence band. How does neutral iron change $T_{1/2}$?

**Solution.** Measure energies from the valence-band edge. Neutral iron holds one more electron than positive iron. Taking that electron from the Fermi level $E_F$ and placing it in the donor level costs $E_D-E_F$, so

$$r=\frac{[\mathrm{Fe}^0]}{[\mathrm{Fe}^+]}=g\,e^{(E_F-E_D)/kT},$$

where $g$ is the degeneracy of neutral iron divided by that of positive iron.

The Fermi level follows from charge neutrality, $p=B+n$, and $np=n_i^2$. Here $p$ and $n$ are the hole and electron densities, and dilute iron is neglected. Eliminating $n$ gives $p^2-Bp-n_i^2=0$, whose positive root is

$$p=\frac B2+\sqrt{\frac{B^2}{4}+n_i^2},\qquad E_F=kT\ln\frac{N_v}{p}.$$

The effective density of states of the valence band is $N_v=2(2\pi m_hkT/h^2)^{3/2}$. With rough band masses of 1.1 electron masses and a gap of 1.05 eV, $n_i=8.3\times10^{14}$ cm⁻³ at 537 K. Holes from boron still dominate, and $E_F=0.409$ eV. This lies above the donor level, and for $g=1$ it gives $r=1.88$: most of the free iron is neutral.

The pair is made from positive iron, so $[\mathrm{FeB}]/[\mathrm{Fe}^+]=e^{E/kT}/R$ still holds. The unpaired iron, however, is now $[\mathrm{Fe}^+](1+r)$. Equating paired and unpaired iron gives

$$e^{E/kT}=R(1+r),\qquad T_{1/2}=\frac{E}{k[\ln R+\ln(1+r)]}.$$

Because $r$ depends on temperature, this must be solved self-consistently. For $g=1$ the solution is 510 K, a shift of $-27$ K. It can be checked backwards: $7542.9/510.0-14.037=0.753$, so $1+r=e^{0.753}=2.12$. The ratio $r$ has fallen from 1.88 to 1.12 on cooling from 537 to 510 K. For $g=0.5$ and $g=2$ the results are 519 and 500 K.

The neutral state gives unpaired iron an additional way to exist, so the pairs dissociate at a lower temperature. At 537 K, where the basic model has equal amounts of paired and positive iron, the unpaired fraction becomes $(1+1.88)/(2+1.88)=0.74$ for $g=1$. Other charge states matter much less there: positive pairs and neutral boron each amount to about one part in a thousand of the usual state.

## Variation 2: the iron is no longer dilute

**Question.** Return to the basic model, with all free iron positive, but let the total iron density be $M=10^{15}$ cm⁻³. What is $T_{1/2}$ if each boron atom can hold at most one iron atom?

**Solution.** Take a large volume and let $B$, $M$ and $F=N-zB$ stand for the numbers of boron atoms, iron atoms and free sites in it. A state with $n$ pairs has the weight

$$W(n)=\binom Bn z^n\binom{F}{M-n}e^{nE/kT}.$$

The factors choose the occupied boron atoms, one site beside each, and the sites of the remaining iron. The ratio of successive terms is

$$\frac{W(n+1)}{W(n)}=\frac{B-n}{n+1}\,z\,\frac{M-n}{F-M+n+1}\,e^{E/kT}.$$

At the maximum this ratio is one. Since the numbers are large, the added ones can be dropped:

$$n(F-M+n)=z(B-n)(M-n)e^{E/kT}.$$

Half dissociation means $n=M/2$. The factor $M/2$ then cancels from both sides, leaving

$$T_{1/2}=\frac{E}{k\ln\dfrac{N-zB-M/2}{z(B-M/2)}}.$$

This expression contains ratios alone, so densities may be used again. For $M=10^{15}$ cm⁻³ the available boron is $B-M/2=9.5\times10^{15}$ cm⁻³, and $T_{1/2}=535$ K, about 2 K below the dilute value. For $M=10^{12}$ cm⁻³ the result is 537.3 K, the same as the dilute value to the digits shown.

As $M$ approaches $2B$, pairing half of the iron would require every boron atom to be occupied. The logarithm then diverges and $T_{1/2}$ tends to zero. For still more iron, half of it can never be paired in this model. The assumption that all free iron is positive, already poor for dilute iron, becomes worse well before that limit, because so much iron compensates the boron and raises the Fermi level.

The numerical output below lists the inputs and results to more digits than the rough parameters justify.

## Numbers as computed

```
Silicon lattice parameter: 0.5431 nm
Interstitial site density N: 4.9940e+22 cm^-3
Boron density B: 1.0e+16 cm^-3
Binding energy E: 0.65 eV
Nearest sites per boron z: 4
Second-shell sites per boron: 6
First, second shell distances: 0.2352, 0.2716 nm
Boltzmann constant: 8.617333e-05 eV/K
E/k: 7542.9 K
Site ratio (N-zB)/(zB): 1.2485e+06
Logarithm of site ratio: 14.0374
HALF-DISSOCIATION TEMPERATURE: 537.3 K
The same in Celsius: 264.2 C
kT at half dissociation: 0.04630 eV
10% and 90% unpaired at: 464.6, 637.1 K
Slope of unpaired fraction at half: 0.00653 per K
T_half for boron 1e+15 cm^-3: 461.6 K
T_half for boron 1e+17 cm^-3: 642.8 K
T_half for E = 0.64, 0.66 eV: 529.1, 545.6 K
T_half for total iron 1e+12 cm^-3: 537.3 K
T_half for total iron 1e+15 cm^-3: 535.4 K
Supercell sites: 1728
Supercell T_half, sum and formula: 1243.456, 1243.456 K
Rough inputs for omitted effects:
Relative permittivity: 11.7; band masses h, e: 1.1, 1.1 m_e
Gap: 1.05 eV; iron donor level: 0.38 eV above valence band
Pair donor, boron levels: 0.1, 0.045 eV above valence band
Iron diffusion prefactor: 1e-03 cm2/s; barrier: 0.67 eV
Free-iron vibrational energy: 0.025 eV
Intrinsic carrier density at T_half: 8.27e+14 cm^-3
Fermi level above valence band at T_half: 0.409 eV
Neutral/positive free iron at T_half, g=1: 1.88
T_half with neutral iron, g=0.5: 518.5 K (shift -18.8 K)
T_half with neutral iron, g=1.0: 510.0 K (shift -27.4 K)
T_half with neutral iron, g=2.0: 500.1 K (shift -37.2 K)
Positive/neutral pairs, equal degeneracy: 1.3e-03
Neutral/negative boron, degeneracy 4: 1.5e-03
Coulomb energy difference between shells: 0.0701 eV
T_half with second-shell pairs: 548.8 K (shift +11.5 K)
Coulomb tail weight / first-shell weight: 3.5e-03
Screening length: 54.7 nm; binding loss: 2.25 meV
T_half with screening: 535.5 K (shift -1.9 K)
Pair weight factor, three modes 10% stiffer: 0.7513
T_half with stiffer pair modes: 526.6 K (shift -10.7 K)
Capture radius at T_half, 300 K: 2.66, 4.76 nm
Iron diffusivity at T_half, 300 K: 5.20e-10, 5.55e-15 cm2/s
Capture time at T_half: 0.058 s
Relaxation time at T_half: 0.029 s
Capture time at 300 K: 3010 s
```
